# Why methylene is a triplet and silylene a singlet: a program that tests the result

```python
"""
Singlet-triplet balance of CH2 and SiH2 in a two-orbital model.

Result under test: G = E_triplet - E_singlet = P - K + C, where
  sigma, p : in-plane lone-pair orbital and out-of-plane p orbital
  Delta    : h_p - h_sigma, one-electron energies in the closed-shell field
  W        : J_sigma,sigma - J_sigma,p, cost of pairing in sigma
  P        : Delta - W, promotion energy without exchange
  K        : exchange integral between sigma and p
  Q        : E(p^2) - E(sigma^2)
  C        : sqrt(Q^2/4 + K^2) - Q/2, lowering by mixing sigma^2 with p^2
G > 0 means a singlet ground state. Energies in hartree, lengths in bohr.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize
from pyscf import gto, scf, mcscf, cc, ao2mo

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BASIS = "cc-pvdz"
CORE_ORBITALS = {"C": 1, "Si": 5}
NAMES = {"C": "CH2", "Si": "SiH2"}


def hydride(symbol, r, theta, spin):
    y, z = r * np.sin(theta / 2), r * np.cos(theta / 2)
    return gto.M(atom=[[symbol, (0.0, 0.0, 0.0)], ["H", (0.0, y, z)],
                       ["H", (0.0, -y, z)]],
                 unit="Bohr", basis=BASIS, spin=spin, verbose=0)


def run_scf(mol, density=None):
    mf = scf.ROHF(mol) if mol.spin else scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    mf.kernel(dm0=density)
    assert mf.converged
    return mf


def optimize(symbol, spin, r_start, degrees_start):
    """Minimize the energy in bond length and angle with analytic forces."""
    scale = np.array([1.7, 3.0])   # makes both curvatures of order one
    memory = {"density": None}

    def energy_and_slope(u):
        r, theta = scale * u
        mf = run_scf(hydride(symbol, r, theta, spin), memory["density"])
        memory["density"] = np.array(mf.make_rdm1())
        force = mf.nuc_grad_method().kernel()
        s, c = np.sin(theta / 2), np.cos(theta / 2)
        along_r = np.array([[0, s, c], [0, -s, c]])
        along_theta = 0.5 * r * np.array([[0, c, -s], [0, -c, -s]])
        slope = np.array([np.sum(force[1:] * along_r),
                          np.sum(force[1:] * along_theta)])
        return mf.e_tot, scale * slope

    start = np.array([r_start, np.radians(degrees_start)]) / scale
    found = minimize(energy_and_slope, start, jac=True, method="BFGS",
                     options={"gtol": 2e-4})
    assert np.max(np.abs(found.jac)) < 1e-3
    return scale * found.x


def annihilators():
    lower, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    operators = []
    for k in range(4):
        matrix = np.eye(1)
        for site in range(4):
            factor = sign if site < k else lower if site == k else one
            matrix = np.kron(matrix, factor)
        operators.append(matrix)
    return operators


ANN = annihilators()
NUMBER = np.diag(sum(a.T @ a for a in ANN))
PAIR_SPACE = np.where(np.abs(NUMBER - 2) < 1e-12)[0]


def diagonalized_levels(h, g):
    """All six two-electron levels from the second-quantized Hamiltonian."""
    ham = np.zeros((16, 16))
    for i in range(2):
        for j in range(2):
            for s in range(2):
                ham += h[i, j] * ANN[2*i+s].T @ ANN[2*j+s]
            for k in range(2):
                for l in range(2):
                    if abs(g[i, j, k, l]) < 1e-14:
                        continue
                    for s in range(2):
                        for t in range(2):
                            ham += 0.5 * g[i, j, k, l] * (
                                ANN[2*i+s].T @ ANN[2*k+t].T
                                @ ANN[2*l+t] @ ANN[2*j+s])
    return np.linalg.eigvalsh(ham[np.ix_(PAIR_SPACE, PAIR_SPACE)])


def gap_formula(P, K, Q):
    return P - K + np.sqrt(Q**2 / 4 + K**2) - Q / 2


def two_orbital_model(symbol, r, theta):
    mol = hydride(symbol, r, theta, 2)
    mf = run_scf(mol)
    closed = mf.mo_coeff[:, mf.mo_occ == 2]
    active = mf.mo_coeff[:, mf.mo_occ == 1]
    n = mol.nao_nr()
    x_squared = mol.intor("int1e_rr").reshape(3, 3, n, n)[0, 0]
    # The orbital normal to the molecular plane has the larger <x^2>.
    active = active @ np.linalg.eigh(active.T @ x_squared @ active)[1]
    hcore = mf.get_hcore()
    dm = 2 * closed @ closed.T
    vj, vk = scf.hf.get_jk(mol, dm)
    field = hcore + vj - vk / 2
    e_closed = mol.energy_nuc() + 0.5 * np.sum(dm * (hcore + field))
    h = active.T @ field @ active
    g = ao2mo.restore(1, ao2mo.kernel(mol, active), 2)

    m = {"Delta": h[1, 1] - h[0, 0], "Jss": g[0, 0, 0, 0],
         "Jpp": g[1, 1, 1, 1], "Jsp": g[0, 0, 1, 1], "K": g[0, 1, 0, 1]}
    m["W"] = m["Jss"] - m["Jsp"]
    m["P"] = m["Delta"] - m["W"]
    m["Q"] = 2 * m["Delta"] + m["Jpp"] - m["Jss"]
    m["C"] = np.sqrt(m["Q"]**2 / 4 + m["K"]**2) - m["Q"] / 2
    m["G"] = gap_formula(m["P"], m["K"], m["Q"])
    e_triplet = h[0, 0] + h[1, 1] + m["Jsp"] - m["K"]
    low = e_triplet - m["G"]
    high = 2 * (h[0, 0] + h[1, 1]) + m["Jss"] + m["Jpp"] - low
    predicted = np.sort([e_triplet] * 3 + [e_triplet + 2 * m["K"], low, high])
    assert np.allclose(diagonalized_levels(h, g), predicted, atol=1e-6)
    assert abs(e_closed + e_triplet - mf.e_tot) < 1e-7

    # Majority-spin orbital energies of the triplet differ by Delta.
    dm_up = closed @ closed.T + active @ active.T
    dm_down = closed @ closed.T
    j2, k2 = scf.hf.get_jk(mol, np.array([dm_up, dm_down]))
    fock_up = active.T @ (hcore + j2[0] + j2[1] - k2[0]) @ active
    assert abs(fock_up[1, 1] - fock_up[0, 0] - m["Delta"]) < 1e-7

    values, vectors = np.linalg.eigh(mol.intor("int1e_ovlp"))
    root = vectors @ np.diag(np.sqrt(values)) @ vectors.T
    central_s = [i for i, label in enumerate(mol.ao_labels(fmt=None))
                 if label[0] == 0 and "s" in label[2]]
    m["s_share"] = np.sum((root @ active[:, 0])[central_s]**2)
    m["radius"] = np.sqrt(active[:, 1] @ mol.intor("int1e_r2") @ active[:, 1])
    m["E_singlet"] = e_closed + low
    m["E_triplet"] = mf.e_tot
    return m


# Exact ground-state criterion on random parameters.
rng = np.random.default_rng(4)
outcomes = []
for trial in range(120):
    d, jss, jpp, jsp, k = rng.uniform([0, .40, .35, .35, .02],
                                     [.2, .60, .50, .50, .06])
    h = np.diag([0.0, d])
    g = np.zeros((2, 2, 2, 2))
    g[0, 0, 0, 0], g[1, 1, 1, 1] = jss, jpp
    g[0, 0, 1, 1] = g[1, 1, 0, 0] = jsp
    g[0, 1, 0, 1] = g[0, 1, 1, 0] = g[1, 0, 0, 1] = g[1, 0, 1, 0] = k
    levels = diagonalized_levels(h, g)
    singlet_ground = levels[1] - levels[0] > 1e-10
    a = jss - (d + jsp - k)
    b = 2 * d + jpp - (d + jsp - k)
    assert singlet_ground == (a < 0 or b < 0 or a * b < k * k)
    outcomes.append(singlet_ground)
assert any(outcomes) and not all(outcomes)

# Free-atom s-p separation, from spin-averaged s and occupied p energies.
print("Basis:", BASIS, "; energies in hartree unless labelled")
atomic_gap = {}
for symbol, core in CORE_ORBITALS.items():
    atom = gto.M(atom=[[symbol, (0, 0, 0)]], basis=BASIS, spin=2, verbose=0)
    mf = scf.UHF(atom).run(conv_tol=1e-9)
    assert mf.converged
    e_s = 0.5 * (mf.mo_energy[0][core] + mf.mo_energy[1][core])
    e_p = np.mean(mf.mo_energy[0][core + 1:core + 3])
    atomic_gap[symbol] = e_p - e_s
    print(f"{symbol} atom (UHF triplet): e_s {e_s:.4f}, e_p {e_p:.4f}, "
          f"s-p separation {e_p - e_s:.4f}")
assert atomic_gap["C"] > atomic_gap["Si"]

starts = {"C": ((2.10, 103), (2.04, 129)), "Si": ((2.87, 94), (2.80, 118))}
geometry, scan, at_minimum = {}, {}, {}
angles = (90, 110, 130, 180)
for symbol in ("C", "Si"):
    singlet = optimize(symbol, 0, *starts[symbol][0])
    triplet = optimize(symbol, 2, *starts[symbol][1])
    geometry[symbol] = (singlet, triplet)
    for state, (r, theta) in zip(("singlet", "triplet"), geometry[symbol]):
        print(f"{NAMES[symbol]} {state} minimum: bond {r:.3f} bohr, "
              f"angle {np.degrees(theta):.1f} deg")
    scan[symbol] = {angle: two_orbital_model(symbol, triplet[0], np.radians(angle))
                    for angle in angles}
    at_minimum[symbol] = two_orbital_model(symbol, *singlet)

print("Model; s% = Lowdin s share of sigma on central atom, R = rms radius of p (bohr)")
print("molecule angle   Delta       W       P       K       C       G    s%     R")
for symbol in ("C", "Si"):
    rows = list(scan[symbol].items())
    rows.append((np.degrees(geometry[symbol][0][1]), at_minimum[symbol]))
    for angle, m in rows:
        numbers = " ".join(f"{m[key] + 0.0:7.4f}"
                           for key in ("Delta", "W", "P", "K", "C", "G"))
        print(f"{NAMES[symbol]:6s} {angle:6.1f} {numbers} "
              f"{100 * m['s_share']:5.1f} {m['radius']:5.2f}")
print("Last row of each molecule: its singlet minimum; other rows: triplet bond length")

for symbol in ("C", "Si"):
    linear = scan[symbol][180]
    assert abs(linear["Delta"]) < 1e-4
    assert abs(linear["W"] - 2 * linear["K"]) < 1e-4
    assert abs(linear["G"] + 2 * linear["K"]) < 2e-4
    openings = [scan[symbol][angle]["Delta"] for angle in angles]
    assert all(np.diff(openings) < 0)
for angle in angles:
    assert scan["Si"][angle]["P"] > scan["C"][angle]["P"]
    assert scan["Si"][angle]["K"] < scan["C"][angle]["K"]
assert scan["Si"][180]["radius"] > scan["C"][180]["radius"]

c, si = scan["C"][110], scan["Si"][110]
assert c["G"] < 0 < si["G"]
assert si["P"] - c["P"] > c["K"] - si["K"]
print("Integrals at 110 deg:")
for name, m in (("CH2", c), ("SiH2", si)):
    print(f"  {name}: J_ss {m['Jss']:.4f}, J_sp {m['Jsp']:.4f}, "
          f"J_pp {m['Jpp']:.4f}, Q {m['Q']:.4f}")
print("SiH2 minus CH2 at 110 deg:")
print("  " + ", ".join(f"{key} {si[key] - c[key]:+.4f}"
                       for key in ("Delta", "W", "P", "K", "C", "G")))
print("Gap G at 110 deg after exchanging one parameter:")
print(f"  CH2 with K of SiH2: {gap_formula(c['P'], si['K'], c['Q']):+.4f}")
print(f"  CH2 with P of SiH2: {gap_formula(si['P'], c['K'], c['Q']):+.4f}")
print(f"  SiH2 with K of CH2: {gap_formula(si['P'], c['K'], si['Q']):+.4f}")
print(f"  SiH2 with P of CH2: {gap_formula(c['P'], si['K'], si['Q']):+.4f}")

print("Adiabatic gaps E_triplet - E_singlet, no zero-point energy:")
reference = {}
for symbol in ("C", "Si"):
    singlet, triplet = geometry[symbol]
    core = CORE_ORBITALS[symbol]
    rhf = run_scf(hydride(symbol, *singlet, 0))
    rohf = run_scf(hydride(symbol, *triplet, 2))
    cas = mcscf.CASSCF(rhf, 2, 2)
    cas.kernel()
    assert cas.converged
    relaxation = at_minimum[symbol]["E_singlet"] - cas.e_tot
    assert relaxation > -1e-7
    uhf = scf.UHF(rohf.mol)
    uhf.conv_tol = 1e-10
    uhf.kernel(dm0=np.array(rohf.make_rdm1()))
    assert uhf.converged
    cc_energy = []
    for solver in (cc.CCSD(rhf, frozen=core), cc.UCCSD(uhf, frozen=core)):
        solver.kernel()
        assert solver.converged
        cc_energy.append(solver.e_tot + solver.ccsd_t())
    gaps = {"Hartree-Fock": rohf.e_tot - rhf.e_tot,
            "two-configuration singlet": rohf.e_tot - cas.e_tot,
            "CCSD(T)": cc_energy[1] - cc_energy[0]}
    reference[symbol] = gaps
    for method, gap in gaps.items():
        print(f"  {NAMES[symbol]} {method}: {gap:+.4f} hartree = "
              f"{gap * HARTREE_EV:+.2f} eV")
    vertical = at_minimum[symbol]["E_triplet"] - cas.e_tot
    print(f"  {NAMES[symbol]} at singlet minimum: orbital relaxation of singlet "
          f"{relaxation:.4f}, relaxed vertical gap {vertical:+.4f}")
for method in ("two-configuration singlet", "CCSD(T)"):
    assert reference["C"][method] < 0 < reference["Si"][method]

print("finished without a failed check")
```

Output:

```
Basis: cc-pvdz ; energies in hartree unless labelled
C atom (UHF triplet): e_s -0.7044, e_p -0.4343, s-p separation 0.2701
Si atom (UHF triplet): e_s -0.5396, e_p -0.2990, s-p separation 0.2406
CH2 singlet minimum: bond 2.092 bohr, angle 102.8 deg
CH2 triplet minimum: bond 2.043 bohr, angle 129.1 deg
SiH2 singlet minimum: bond 2.878 bohr, angle 93.5 deg
SiH2 triplet minimum: bond 2.800 bohr, angle 117.9 deg
Model; s% = Lowdin s share of sigma on central atom, R = rms radius of p (bohr)
molecule angle   Delta       W       P       K       C       G    s%     R
CH2      90.0  0.1406  0.1106  0.0300  0.0542  0.0129 -0.0112  27.4  1.97
CH2     110.0  0.1070  0.1058  0.0012  0.0479  0.0137 -0.0330  21.1  1.98
CH2     130.0  0.0710  0.0969 -0.0259  0.0417  0.0158 -0.0518  14.7  1.98
CH2     180.0 -0.0000  0.0545 -0.0545  0.0272  0.0272 -0.0545   0.0  2.00
CH2     102.8  0.1188  0.1059  0.0129  0.0502  0.0132 -0.0241  23.6  1.97
SiH2     90.0  0.1425  0.0786  0.0640  0.0488  0.0102  0.0254  32.6  2.94
SiH2    110.0  0.1172  0.0803  0.0370  0.0451  0.0110  0.0029  28.5  2.95
SiH2    130.0  0.0885  0.0808  0.0076  0.0413  0.0129 -0.0208  24.5  2.96
SiH2    180.0 -0.0000  0.0391 -0.0391  0.0196  0.0196 -0.0391   0.0  2.99
SiH2     93.5  0.1378  0.0765  0.0613  0.0480  0.0102  0.0235  32.0  2.94
Last row of each molecule: its singlet minimum; other rows: triplet bond length
Integrals at 110 deg:
  CH2: J_ss 0.6160, J_sp 0.5102, J_pp 0.5564, Q 0.1545
  SiH2: J_ss 0.4203, J_sp 0.3400, J_pp 0.3591, Q 0.1733
SiH2 minus CH2 at 110 deg:
  Delta +0.0102, W -0.0255, P +0.0357, K -0.0029, C -0.0026, G +0.0360
Gap G at 110 deg after exchanging one parameter:
  CH2 with K of SiH2: -0.0316
  CH2 with P of SiH2: +0.0027
  SiH2 with K of CH2: +0.0014
  SiH2 with P of CH2: -0.0328
Adiabatic gaps E_triplet - E_singlet, no zero-point energy:
  CH2 Hartree-Fock: -0.0407 hartree = -1.11 eV
  CH2 two-configuration singlet: -0.0194 hartree = -0.53 eV
  CH2 CCSD(T): -0.0193 hartree = -0.53 eV
  CH2 at singlet minimum: orbital relaxation of singlet 0.0197, relaxed vertical gap -0.0044
  SiH2 Hartree-Fock: +0.0087 hartree = +0.24 eV
  SiH2 two-configuration singlet: +0.0287 hartree = +0.78 eV
  SiH2 CCSD(T): +0.0297 hartree = +0.81 eV
  SiH2 at singlet minimum: orbital relaxation of singlet 0.0188, relaxed vertical gap +0.0423
finished without a failed check
```
